# Recoverable Transition Energy of Antiferroelectric Grains with Distributed Return Fields

An antiferroelectric capacitor stores energy partly by linear dielectric charging and partly by a field-induced transition of its grains from a state without net polarization, called antipolar here, to a polar state. The grains of a real film do not return at one common field. The problem is to find which features of the distribution of return fields determine the energy that comes back on discharge.

**Model and conventions.** A film of area \(A\) and thickness \(d\) carries a uniform field \(E=V/d\), set by an ideal voltage source. The field rises slowly from 0 to \(E_m\) and then falls slowly to 0. Grain \(i\) occupies the volume fraction \(v_i\), with \(\sum_i v_i=1\). It becomes polar when the rising field reaches its forward field \(F_i\), and antipolar again when the falling field reaches its return field \(R_i\). The assumptions are:

1. \(0<R_i<F_i\le E_m\) for every grain, and all grains start antipolar.
2. The polarization jump \(\Delta P\), a dipole moment per unit volume, is the same in every grain.
3. Both phases have the same linear permittivity \(\varepsilon\).
4. Each grain responds to the applied field alone, without delay, and no leakage current flows.

Angle brackets denote volume-weighted means, such as \(\langle R\rangle=\sum_i v_iR_i\). Fields are in MV/cm and polarizations in µC/cm². Since \(10^{-6}\ \mathrm{C/cm^2}\times10^{6}\ \mathrm{V/cm}=1\ \mathrm{J/cm^3}\), their products are energy densities in J/cm³.

## (a) What energy does one returning grain deliver to the source?

**Solution.** The charge on the electrode is \(Q=AD\), where \(D\) is the electric displacement averaged over the film. When the charge changes by \(dQ\), the source does the work \(V\,dQ=(Ed)(A\,dD)\). Division by the volume \(Ad\) gives the work per unit volume

\[
dw=E\,dD .
\]

On discharge \(D\) falls, so \(dw\) is negative and the source receives energy. The recovered energy density is therefore

\[
U_{\rm rec}=-\int_{E_m\to0}E\,dD ,
\]

with the integral taken along the discharge path.

Grain \(i\) contributes \(v_i\Delta P\) to \(D\) while it is polar. When it returns, the source holds the field at \(R_i\) and \(D\) drops by \(v_i\Delta P\). The energy delivered is

\[
u_i=-R_i\,(-v_i\Delta P)=v_i\,\Delta P\,R_i .
\]

The forward field is absent: the grain took \(v_i\Delta PF_i\) from the source when it became polar, but it gives its charge back at the voltage \(R_id\). The difference \(v_i\Delta P(F_i-R_i)\) is lost as heat in an isothermal cycle, because the grain ends in the state in which it began.

## (b) Prove that the transition energy of the whole film depends on the return fields through their mean alone.

**Solution.** Let \(G(E)\) be the volume fraction of grains with \(R_i<E\). On the falling branch these are the grains still polar at field \(E\), so

\[
D(E)=\varepsilon E+\Delta P\,G(E).
\]

Assumption 1 enters twice. Since every \(F_i\le E_m\), all grains are polar at the peak. Since every \(R_i>0\), all have returned when the field reaches zero, so \(G(0)=0\).

The linear term gives

\[
-\int_{E_m}^{0}E\,\varepsilon\,dE=\int_0^{E_m}\varepsilon E\,dE=\tfrac12\varepsilon E_m^2 .
\]

The transition term is the sum of the contributions from part (a), each grain returning once:

\[
\sum_i v_i\,\Delta P\,R_i=\Delta P\sum_i v_iR_i=\Delta P\,\langle R\rangle .
\]

The common factor \(\Delta P\) could be taken out of the sum because the jumps are equal. Hence

\[
\boxed{\,U_{\rm rec}=\tfrac12\varepsilon E_m^2+\Delta P\,\langle R\rangle\,}
\]

At given \(\Delta P\), two films with the same \(\langle R\rangle\) return the same transition energy, whatever the width or skewness of their distributions. This proves the claim. The total also contains the linear term, which depends on \(\varepsilon\) and \(E_m\).

The mean is weighted by volume because the jump is equal per unit volume. If each of \(N\) grains in a film of volume \(\Omega\) instead carried the same total moment \(p_0\), the transition energy would be \((p_0/\Omega)\sum_iR_i\). This is \(Np_0/\Omega\) times the plain average over grains.

## (c) The discharge curves of two such films can look quite different. Show geometrically why their transition energies agree.

**Solution.** For a continuous distribution the sum becomes \(\Delta P\int_0^{E_m}E\,dG\). Integration by parts gives

\[
\int_0^{E_m}E\,dG=\big[E\,G\big]_0^{E_m}-\int_0^{E_m}G\,dE .
\]

All return fields lie below \(E_m\), so \(G(E_m)=1\) and the bracket equals \(E_m=\int_0^{E_m}dE\). Therefore

\[
\int_0^{E_m}E\,dG=\int_0^{E_m}\big[1-G(E)\big]\,dE=\langle R\rangle .
\]

Multiplied by \(\Delta P\), the middle expression is the area between the transition part of the discharge curve, \(\Delta P\,G(E)\), and the horizontal line at its full value \(\Delta P\). Grains that return early, at high field, add to this area at high fields. Grains that return late leave less of it. Spreading the return fields about a fixed mean changes the outline of the area but not its size.

As an example, take return fields between 0 and 3 MV/cm with a density proportional to \(R(3-R)^3\). This distribution is skewed and has mean 1.000 MV/cm. With \(\Delta P=20\) µC/cm² and a peak field high enough to make all grains polar (4.2 MV/cm if each forward field lies 1.2 MV/cm above the return field), numerical integration of the area gives 20.000 J/cm³, equal to \(\Delta P\langle R\rangle\).

## (d) Evaluate the recovered energy and the efficiency for a 10 nm film with three different populations of grains.

Take \(\Delta P=20\) µC/cm², relative permittivity 30, \(E_m=3.5\) MV/cm and \(F_i=R_i+1.2\) MV/cm. The populations are:

- identical grains with \(R=1\) MV/cm;
- return fields spread uniformly from 0.4 to 1.6 MV/cm;
- two groups, with 80 % of the volume at 0.8 MV/cm and 20 % at 1.8 MV/cm.

**Solution.** The third mean is \(0.8\times0.8+0.2\times1.8=1.0\) MV/cm, so all three means agree. The highest forward field is \(1.8+1.2=3.0\) MV/cm, below the peak field, and all return fields are positive. The result of part (b) applies:

\[
\Delta P\langle R\rangle=20\times1.0=20\ \mathrm{J/cm^3}.
\]

In these units \(\varepsilon_0=0.0885\) µC/cm² per MV/cm, and the linear energy is

\[
\tfrac12\times30\times0.0885\times3.5^2\approx16.3\ \mathrm{J/cm^3}.
\]

The total is 36.3 J/cm³. Over a thickness of \(10^{-6}\) cm this is 36.3 µJ per cm² of electrode, at a peak voltage of 3.5 V.

On charging, each jump takes place at \(F_i\). The argument of part (b) with \(F_i\) in place of \(R_i\) gives

\[
U_{\rm ch}=\tfrac12\varepsilon E_m^2+\Delta P\langle F\rangle
=16.3+20\times2.2=60.3\ \mathrm{J/cm^3}.
\]

The loss and the efficiency are

\[
U_{\rm ch}-U_{\rm rec}=\Delta P\big(\langle F\rangle-\langle R\rangle\big)=24\ \mathrm{J/cm^3},
\qquad
\eta=\frac{U_{\rm rec}}{U_{\rm ch}}=\frac{36.3}{60.3}\approx60\,\% .
\]

The result was tested by taking 400 grains through the whole cycle, each switching at its own fields, and integrating \(E\,dD\) numerically. The transition energies were 20.005, 20.003 and 20.005 J/cm³ for the three populations. The finite field step permits an error of up to 0.005 J/cm³. The discharge curves do differ: at 1.2 MV/cm the polar fraction is 1.000 for identical grains, 0.667 for the uniform spread and 0.800 for the two groups.

The distribution still matters indirectly, through the peak field. The peak field must reach the largest forward field. With the hysteresis width \(F_i-R_i\) held at 1.2 MV/cm, identical grains need a peak of 2.2 MV/cm, while the two groups need 3.0 MV/cm. Compared with identical grains, a spread about the same mean thus leaves the transition energy unchanged but demands more of the film's breakdown strength. The largest forward field sets this demand, not the width of the distribution alone.

The volume weighting can be seen by giving the uniformly spread grains volumes proportional to their return fields. The average over grains remains 1.0 MV/cm, but the volume-weighted mean rises to 1.12 MV/cm. The simulated transition energy is 22.4 J/cm³, which is \(20\times1.12\).

## (e) What happens if some return fields are negative, or if the peak field is too low?

**Solution.** A grain with \(R_i<0\) is still polar when the discharge ends at \(E=0\). It has returned no transition charge, so it contributes zero rather than the negative amount \(v_i\Delta PR_i\). The transition energy becomes

\[
\Delta P\,\langle\max(R,0)\rangle ,
\]

and a remanent polarization equal to \(\Delta P\) times the volume fraction of such grains is left behind. The mean no longer suffices. If half the volume has \(R=-0.2\) and half has \(R=2.2\) MV/cm, the mean is again 1.0 MV/cm, but the transition energy is \(20\times0.5\times2.2=22\) J/cm³ and the remanence is 10 µC/cm². The simulated cycle gives the same values. In later cycles of the same voltage polarity the remanent grains stay polar and neither take nor return transition energy.

If the peak field is too low, grains with \(F_i>E_m\) never become polar and have nothing to return. The sum then runs over the switched grains:

\[
\Delta P\sum_{F_i\le E_m}v_iR_i .
\]

The forward fields now decide which return fields are counted. For the uniform population with \(E_m\) lowered to 2.5 MV/cm, only grains with \(R\le2.5-1.2=1.3\) MV/cm switch. They fill the fraction \((1.3-0.4)/1.2=0.75\) of the volume, and their mean return field is \((0.4+1.3)/2=0.85\) MV/cm. The transition energy is \(20\times0.75\times0.85=12.75\) J/cm³, which the simulation reproduces.

## (f) How do unequal jumps and unequal permittivities alter the result?

**Solution.** Let grain \(i\) have its own jump \(\Delta P_i\). The sum of part (b) becomes \(\langle\Delta P\,R\rangle\). By the definition of the covariance,

\[
\langle\Delta P\,R\rangle=\langle\Delta P\rangle\langle R\rangle+\mathrm{Cov}(\Delta P,R).
\]

Unequal jumps are thus harmless if they are uncorrelated with the return fields. The magnitude of the covariance cannot exceed the product of the two standard deviations. For the uniform population the return fields have a standard deviation of 0.346 MV/cm. A 10 % spread of the jumps, or 2 µC/cm², changes the energy by at most \(2\times0.346=0.69\) J/cm³ in either direction. The simulation with full positive correlation gives a shift of +0.69 J/cm³.

Grain orientation provides a simple case of negative correlation. Suppose that a grain whose polar axis makes an angle \(\theta\) with the film normal has the jump \(P_s\cos\theta\), and returns when the field component along its axis falls to \(R_0\). Then \(R=R_0/\cos\theta\), and the product \(\Delta P\,R=P_sR_0\) is the same for every orientation. Multiplying the mean jump by the mean return field would overestimate the energy of such a film. This picture counts only grains that switch, and the forward field grows as \(1/\cos\theta\) as well. With an on-axis forward field of 2.2 MV/cm and a peak of 3.5 MV/cm, grains tilted by more than about 51° never become polar, so in a randomly oriented film only about 37 % of the volume contributes.

Now let the jumps be equal again in the sense that a polar grain has \(D=\varepsilon_pE+\Delta P\), while an antipolar grain has \(D=\varepsilon_aE\) with a different permittivity. The discharge of a grain has three stages. From \(E_m\) to \(R\) it delivers \(\frac12\varepsilon_p(E_m^2-R^2)\). At \(R\) the displacement drops by \(\Delta P+(\varepsilon_p-\varepsilon_a)R\), which delivers \(R\) times that amount. From \(R\) to 0 it delivers \(\frac12\varepsilon_aR^2\). The sum is

\[
\tfrac12\varepsilon_pE_m^2+\Delta P\,R+\big(-\tfrac12\varepsilon_p+\varepsilon_p-\varepsilon_a+\tfrac12\varepsilon_a\big)R^2 .
\]

The bracket equals \(\frac12(\varepsilon_p-\varepsilon_a)\). Averaging over the grains gives

\[
U_{\rm rec}=\tfrac12\varepsilon_pE_m^2+\Delta P\langle R\rangle+\tfrac12(\varepsilon_p-\varepsilon_a)\langle R^2\rangle .
\]

Since \(\langle R^2\rangle=\langle R\rangle^2+\mathrm{Var}(R)\), the width of the distribution now enters. With relative permittivities 30 (polar) and 38 (antipolar), the last term is \(-0.354\) J/cm³ for identical grains and \(-0.411\) J/cm³ for the two groups. The simulated cycles agree with these shifts. The effect of the width is thus about 0.06 J/cm³, or 0.3 % of the transition energy.

## (g) Grains also act on one another. Does the mean return field still suffice?

Suppose, as a mean-field model, that each grain responds to \(E+Bg\), where \(g\) is the polar volume fraction. Positive \(B\) is cooperative, since polar grains help one another to remain polar. Negative \(B\) is depolarizing.

**Solution.** Let \(q(g)\) be the return field below which the fraction \(g\) of the volume lies. The grains with the highest return fields go first, so when the fraction \(g\) is still polar, the next grain to return has \(R=q(g)\). It does so at the applied field

\[
E(g)=q(g)-B\,g .
\]

Suppose that \(E(g)\) falls steadily as \(g\) falls from 1 to 0, and stays between 0 and \(E_m\). The grains then return one after another, and the transition energy is

\[
\Delta P\int_0^1E(g)\,dg=\Delta P\int_0^1q(g)\,dg-\Delta P\,B\int_0^1g\,dg
=\Delta P\Big(\langle R\rangle-\frac B2\Big).
\]

The coupling shifts the energy, but the shape of the distribution still drops out.

The steady fall requires \(dq/dg>B\). Depolarizing coupling satisfies this for any distribution, because \(q\) never decreases with \(g\). For \(B=-0.3\) MV/cm the highest applied forward field is at most \(3.0+0.3=3.3\) MV/cm, so all grains still switch. The result is \(20\times1.15=23\) J/cm³, and the simulation gives 23.00 J/cm³ for all three populations.

Cooperative coupling can violate the condition. The return of one grain then destabilizes others, and an avalanche delivers its charge at a single applied field. For \(B=+0.3\) MV/cm:

- The uniform spread has \(dq/dg=1.2\) MV/cm, larger than \(B\). No avalanche occurs and the formula gives \(20\times0.85=17\) J/cm³. The simulation gives 16.99 J/cm³, the small deficit being due to the finite number of grains and the field step.
- Identical grains all return at \(1.0-0.3=0.7\) MV/cm and deliver 14 J/cm³.
- In the two-group film the upper group returns at \(1.8-0.3=1.5\) MV/cm. The lower group follows at \(0.8-0.3\times0.8=0.56\) MV/cm. The energy is \(20(0.2\times1.5+0.8\times0.56)=14.96\) J/cm³.

The simulation confirms the last two values as well. Three films with the same mean return field now differ by up to 3 J/cm³, and the uniform distribution, the only one of the three without an avalanche, does best. Once avalanches occur, the mean return field and \(B\) together no longer fix the transition energy.

## (h) Estimate some remaining effects, and relate the model to real films.

**Solution.** Consider first a delay in switching. Let the field fall at the rate \(r\), and let the polarization of a grain decay as \(e^{-t/\tau}\) after the field has passed \(R\) at \(t=0\). The energy delivered per unit volume of the grain before the field reaches zero, at \(t=R/r\), is

\[
\Delta P\int_0^{R/r}(R-rt)\,\frac{e^{-t/\tau}}{\tau}\,dt .
\]

Integration by parts, with \(-e^{-t/\tau}\) as the integral of \(e^{-t/\tau}/\tau\), gives

\[
\Delta P\Big\{\big[-(R-rt)e^{-t/\tau}\big]_0^{R/r}-r\!\int_0^{R/r}\!e^{-t/\tau}dt\Big\}
=\Delta P\big[R-r\tau\big(1-e^{-R/(r\tau)}\big)\big].
\]

If \(r\tau\) is much smaller than every return field, the exponential is negligible and each grain loses \(\Delta P\,r\tau\), independent of \(R\). The mean then still suffices. For a discharge in 10 µs and \(\tau=0.1\) µs, \(r\tau=0.35\times0.1=0.035\) MV/cm and the loss is 0.70 J/cm³.

The other estimates rest on assumed rough inputs. If every return field rises by 0.002 MV/cm per kelvin, while \(\Delta P\) stays the same and all grains still switch, warming by 60 K adds \(20\times0.12=2.4\) J/cm³. A leakage current of \(10^{-4}\) A/cm², flowing throughout the 10 µs discharge, costs at most 0.0035 J/cm³. For a Weibull breakdown law with a scale of 5 MV/cm and a slope of 20, the failure probability at 3.5 MV/cm is \(1-\exp[-(0.7)^{20}]\approx0.08\,\%\).

The parameters are round values in the regime of ZrO₂ films about 10 nm thick, which show double hysteresis loops. In such films the transition is commonly attributed to a field-induced change from a nonpolar tetragonal to a polar orthorhombic phase. The derivation needs only a nonpolar and a polar state, so it applies to that picture too. A real film can depart from the assumptions through grain coupling, unequal jumps and, where the distribution is broad, return fields below zero. For the values assumed here, coupling moves the transition energy from 20 J/cm³ to between 14 and 23 J/cm³, and thus the total from 36 to between 30 and 39 J/cm³. A measured discharge curve already contains the coupling. If the field is uniform, both phases have the same permittivity and leakage is negligible, the area of part (c) read from that curve gives the transition energy directly, once the linear part has been subtracted. The horizontal line must then be drawn at the value the curve reaches at the peak field, which lies below \(\Delta P\) when some grains do not switch.

The numerical output below lists the main inputs and the results.

## Computed values

```
Jump 20.0 uC/cm2; relative permittivity 30
Peak field 3.50 MV/cm; forward minus return 1.20 MV/cm
Film thickness 10 nm; peak voltage 3.50 V
Linear energy 16.27 J/cm3
Largest field-grid error of a transition energy 0.005 J/cm3
identical: mean return 1.000, std 0.000 MV/cm
  polar fraction at 1.2 MV/cm on discharge 1.000
  simulated transition energy 20.005 J/cm3
uniform: mean return 1.000, std 0.346 MV/cm
  polar fraction at 1.2 MV/cm on discharge 0.667
  simulated transition energy 20.003 J/cm3
two groups: mean return 1.000, std 0.400 MV/cm
  polar fraction at 1.2 MV/cm on discharge 0.800
  simulated transition energy 20.005 J/cm3
Formula: transition energy 20.00 J/cm3
Total recovered 36.27 J/cm3 = 36.27 uJ/cm2
Charging energy 60.27 J/cm3; loss 24.00 J/cm3
Efficiency 60.2 %
Skewed continuous distribution, mean 1.000 MV/cm:
  transition energy from area 20.000 J/cm3
Volume proportional to return field: volume mean 1.120 MV/cm
  transition energy 22.40 J/cm3
Half at -0.2, half at 2.2 MV/cm: mean 1.00
  transition energy 22.00 J/cm3; remanence 10.0 uC/cm2
Uniform, peak only 2.5 MV/cm: transition 12.75 J/cm3
Jump spread 10 %, fully correlated: shift +0.69 J/cm3
Antipolar relative permittivity 38: transition shift
  identical -0.354, two groups -0.411 J/cm3
Coupling field 0.3 MV/cm: transition energies in J/cm3
  identical: depolarizing 23.00, cooperative 14.00
  uniform: depolarizing 23.00, cooperative 16.99
  two groups: depolarizing 23.00, cooperative 14.96
Discharge 10 us, lag 0.1 us: loss 0.70 J/cm3
Return-field slope 0.002 MV/cm/K, warming 60 K: +2.40 J/cm3
Leakage 1e-04 A/cm2 throughout discharge: at most 0.0035 J/cm3
Breakdown scale 5.0 MV/cm, Weibull slope 20: probability 0.080 %
```
